**Binding thresholds of one impurity and of an adjacent pair on a simple cubic lattice**

With hopping $t$ and site attraction $U$, an isolated impurity binds a state below the band for $U>3.957\,t$, and two adjacent equal impurities bind an even state for $U>2.952\,t$ each and an odd one for $U>6t$. The program computes the lattice Green functions $g_0$ (on site) and $g_1$ (between neighbours) from a time integral. It asserts that the three thresholds agree with those of finite open boxes extrapolated in size, to a relative tolerance of $5\times10^{-4}$. It also diagonalizes the full Hamiltonian in a box of $29^3$ sites and asserts the number of bound states at chosen attractions, their depths and the weight on the impurity sites. For $t=1$ eV and $U=3.5$ eV the output shows a pair level 0.1217 eV below the band with weight 0.394 on the two impurity sites, while the isolated impurity binds nothing. The last part uses rough silicon inputs to find the attraction needed with unequal masses and with six valleys. For a Coulomb tail it gives only the energy that the tail would bind on its own, 0.031 eV, which does not measure how far the tail shifts the pair level. For temperature it compares the depth with the thermal energy. In the six-valley stand-in band the attraction needed for the same depth falls to 2.65 eV for one impurity and 2.08 eV for the pair, so the attraction needed depends on the band, and the thresholds above hold only for the simple cubic model.

## Numerical check

```python
"""Binding thresholds of one and of two adjacent impurities, simple cubic lattice.

Result under test: with hopping t and site attraction U, a state below the band
exists for one impurity if U > t/w, and for an adjacent equal pair if
U > t/(2w - 1/6) (even state) and U > 6t (odd state), where
w = t*g0 at the band edge, about 0.2527.
Symbols: depth = energy of the level below the band bottom (-6t);
g0, g1 = lattice Green function (H0 - E)^(-1) on site and between neighbours.
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh
from scipy.special import i0e, i1e


def green(depth, hops, axis=None):
    """Infinite-lattice g0 (axis None) or g1 along an axis, by a time integral."""
    def integrand(tau):
        value = np.exp(-depth * tau)
        for i, hop in enumerate(hops):
            value *= i1e(2 * hop * tau) if i == axis else i0e(2 * hop * tau)
        return value
    near = quad(integrand, 0, 1, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    # tau = 1/v^2 turns the slow tail into a smooth finite integral
    far = quad(lambda v: 2 * integrand(1 / v**2) / v**3, 0, 1,
               epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    return near + far


def channel(depth, hops, sign, axis=0):
    """g0 + sign*g1; sign = 0 is the isolated impurity."""
    g0 = green(depth, hops)
    return g0 if sign == 0 else g0 + sign * green(depth, hops, axis)


def level_depth(attraction, hops, sign):
    return brentq(lambda d: attraction * channel(d, hops, sign) - 1,
                  1e-9, 2 * attraction, xtol=1e-11)


def box_edge_values(half):
    """Band-edge g0, g0+g1, g0-g1 (t = 1) from the modes of an open box."""
    size = 2 * half - 1
    e, v = eigh_tridiagonal(2 * np.ones(size), -np.ones(size - 1))
    a, b = v[half - 1], v[half]
    inverse = 1 / (e[:, None, None] + e[None, :, None] + e[None, None, :])
    line = np.einsum('ijk,j,k->i', inverse, a * a, a * a, optimize=True)
    g00, g01, g11 = (a * a) @ line, (a * b) @ line, (b * b) @ line
    odd, even = np.linalg.eigvalsh([[g00, g01], [g01, g11]])
    return np.array([g00, even, odd])


BOX = 29
chain = sp.diags([np.ones(BOX - 1), np.ones(BOX - 1)], [-1, 1])
one = sp.identity(BOX)
hopping_matrix = -(sp.kron(sp.kron(chain, one), one)
                   + sp.kron(sp.kron(one, chain), one)
                   + sp.kron(sp.kron(one, one), chain))
centre = (BOX // 2) * (BOX**2 + BOX + 1)
start = np.random.default_rng(1).normal(size=BOX**3)


def box_levels(attraction, sites, count):
    """Lowest levels (t = 1) of the full Hamiltonian, and the ground state."""
    site_energy = np.zeros(BOX**3)
    site_energy[sites] = -attraction
    h = (hopping_matrix + sp.diags(site_energy)).tocsr()
    e, v = eigsh(h, k=count, which='SA', ncv=60, v0=start, tol=1e-9)
    order = np.argsort(e)
    return e[order], v[:, order[0]]


# ---- thresholds in units of t ----
unit = (1.0, 1.0, 1.0)
w, even_edge, odd_edge = (channel(0, unit, s) for s in (0, 1, -1))
threshold_one, threshold_even, threshold_odd = 1 / w, 1 / (2 * w - 1 / 6), 6.0
cut = 10.0
body = quad(lambda x: i0e(2 * x)**3, 0, cut, epsabs=1e-12)[0]
tail = (2 * cut**-0.5 + cut**-1.5 / 8 + 33 / 1280 * cut**-2.5) / (4 * np.pi)**1.5
assert abs(body + tail - w) < 1e-6          # next term of the tail series
assert abs(even_edge - (2 * w - 1 / 6)) < 1e-8
assert abs(odd_edge - 1 / 6) < 1e-8
for d in (0.1, 1.0, 4.0):
    assert abs((d + 6) * green(d, unit) - 6 * green(d, unit, 0) - 1) < 1e-8

# open boxes: the error falls as 1/size, removed by extrapolation
box_edge = 2 * box_edge_values(48) - box_edge_values(24)
box_thresholds = 1 / box_edge
assert np.allclose(box_thresholds,
                   [threshold_one, threshold_even, threshold_odd], rtol=5e-4)

# each channel function falls steadily with depth
for s in (0, 1, -1):
    values = [channel(d, unit, s) for d in np.linspace(0, 5, 26)]
    assert np.all(np.diff(values) < 0)

# ---- full Hamiltonian in an open box ----
pair = [centre, centre + 1]
single_low, _ = box_levels(3.5, [centre], 1)
pair_low, pair_state = box_levels(3.5, pair, 1)
single_strong, _ = box_levels(5.0, [centre], 2)
pair_below_six, _ = box_levels(5.5, pair, 2)
pair_above_six, _ = box_levels(7.0, pair, 3)
assert single_low[0] > -6 and pair_low[0] < -6
assert single_strong[0] < -6 < single_strong[1]
assert pair_below_six[0] < -6 < pair_below_six[1]
assert pair_above_six[1] < -6 < pair_above_six[2]
# box walls shift shallow levels by an exponentially small amount
assert abs(-6 - single_strong[0] - level_depth(5.0, unit, 0)) < 1e-3
assert abs(-6 - pair_above_six[0] - level_depth(7.0, unit, 1)) < 1e-3
assert abs(-6 - pair_above_six[1] - level_depth(7.0, unit, -1)) < 1e-3

# ---- worked example ----
t, a, U = 1.0, 0.34, 3.5
hops = (t, t, t)
depth = level_depth(U, hops, 1)
g0, g1 = green(depth, hops), green(depth, hops, 0)
step = 1e-3
slope = (channel(depth + step, hops, 1) - channel(depth - step, hops, 1)) / (2 * step)
weight = -1 / (U**2 * slope)
box_depth = t * (-6 - pair_low[0])
box_weight = np.sum(pair_state[pair]**2)
assert abs(box_depth - depth) < 1e-3
assert abs(box_weight - weight) < 0.01
depth_slope = (level_depth(U + 0.01, hops, 1) - level_depth(U - 0.01, hops, 1)) / 0.02
assert abs(depth_slope - weight) < 1e-3

# ---- estimates for what the model leaves out (rough silicon inputs) ----
# the hydrogenic energy is the Coulomb tail's own binding, not its shift of the pair level
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
mass = kinetic / (t * a**2)
dk = 0.01 / a
curvature = 2 * 2 * t * (1 - np.cos(dk * a)) / dk**2
assert abs(2 * kinetic / curvature / mass - 1) < 1e-4
heavy_mass, light_mass, permittivity, gap, temperature = 0.92, 0.19, 12.0, 1.1, 300.0
t_heavy, t_light = kinetic / (heavy_mass * a**2), kinetic / (light_mass * a**2)
uneven = (t_heavy, t_light, t_light)
need_iso_one = 1 / channel(depth, hops, 0)
need_uneven_one = 1 / channel(depth, uneven, 0)
need_uneven_heavy = 1 / channel(depth, uneven, 1, 0)
need_uneven_light = 1 / channel(depth, uneven, 1, 1)


def valley_band_needs(valleys, mesh):
    """Attraction for the given depth; band = lowest of the valley energies."""
    k = 2 * np.pi * (np.arange(mesh) + 0.5) / mesh
    band = np.full((mesh,) * 3, np.inf)
    for centre_k, hop in valleys:
        x, y, z = (2 * hop[i] * (1 - np.cos(k - centre_k[i])) for i in range(3))
        band = np.minimum(band, x[:, None, None] + y[None, :, None] + z[None, None, :])
    inverse = 1 / (depth + band)
    on_site = inverse.mean()
    neighbour = (np.cos(k)[:, None, None] * inverse).mean()
    return np.array([1 / on_site, 1 / (on_site + abs(neighbour))])


assert np.allclose(valley_band_needs([((0, 0, 0), hops)], 64),
                   [need_iso_one, U], rtol=1e-5)
assert np.allclose(valley_band_needs([((0, 0, 0), uneven)], 64),
                   [need_uneven_one, need_uneven_heavy], rtol=1e-4)
six = []
for i in range(3):
    for side in (1, -1):
        position, hop = [0.0] * 3, [t_light] * 3
        position[i], hop[i] = side * 0.85 * np.pi, t_heavy
        six.append((position, hop))
six_needs = valley_band_needs(six, 80)
# kinks where valleys meet limit the mesh accuracy
assert np.allclose(six_needs, valley_band_needs(six, 60), rtol=0.01)

coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
hydrogenic = (coulomb / permittivity)**2 / (4 * t * a**2)
h = 0.02
r = h * np.arange(1, 2001)
radial = eigh_tridiagonal(2 * t * a**2 / h**2 - coulomb / (permittivity * r),
                          -t * a**2 / h**2 * np.ones(len(r) - 1),
                          select='i', select_range=(0, 0))[0][0]
assert abs(-radial / hydrogenic - 1) < 2e-3
thermal = const.k * temperature / const.e

print(f"w, part up to tau = {cut:.0f}: {body:.6f}")
print(f"w, tail beyond tau = {cut:.0f}: {tail:.6f}")
print(f"w = t*g0 at band edge: {w:.6f}")
print(f"t*g1 at band edge: {w - 1/6:.6f}")
print(f"t*(g0+g1) at band edge: {even_edge:.6f}")
print(f"threshold, isolated impurity: {threshold_one:.4f} t")
print(f"threshold, adjacent pair, even state: {threshold_even:.4f} t")
print(f"threshold, adjacent pair, odd state: {1/odd_edge:.4f} t")
print(f"ratio pair/isolated threshold: {threshold_even/threshold_one:.4f}")
print("thresholds from open boxes (isolated, even, odd): "
      + ", ".join(f"{x:.4f}" for x in box_thresholds) + " t")
print(f"example hopping t: {t:.2f} eV")
print(f"example lattice spacing a: {a:.2f} nm")
print(f"example attraction U: {U:.2f} eV")
print(f"isolated threshold in example: {threshold_one*t:.3f} eV")
print(f"pair threshold in example: {threshold_even*t:.3f} eV")
print(f"pair level depth below band: {depth:.4f} eV")
print(f"pair level depth, box diagonalization: {box_depth:.4f} eV")
print(f"g0 at that depth: {g0:.5f} 1/eV")
print(f"g1 at that depth: {g1:.5f} 1/eV")
print(f"weight on the two impurity sites: {weight:.4f}")
print(f"weight, box diagonalization: {box_weight:.4f}")
print(f"isolated impurity, lowest box level minus band bottom: {t*(single_low[0]+6):.4f} eV")
print(f"band-edge mass: {mass:.3f} electron masses")
print(f"cell volume a^3: {a**3:.4f} nm^3")
print(f"rough silicon masses: {heavy_mass:.2f} and {light_mass:.2f} electron masses")
print(f"hoppings from these masses: {t_heavy:.3f} and {t_light:.3f} eV")
print("attraction needed for the same depth:")
print(f"  equal hoppings, isolated: {need_iso_one:.3f} eV")
print(f"  unequal hoppings, isolated: {need_uneven_one:.3f} eV")
print(f"  unequal hoppings, pair on heavy axis: {need_uneven_heavy:.3f} eV")
print(f"  unequal hoppings, pair on light axis: {need_uneven_light:.3f} eV")
print(f"  six-valley stand-in, isolated: {six_needs[0]:.2f} eV")
print(f"  six-valley stand-in, pair: {six_needs[1]:.2f} eV")
print(f"rough relative permittivity: {permittivity:.0f}")
print(f"hydrogenic energy if charged: {hydrogenic:.4f} eV")
print(f"thermal energy at {temperature:.0f} K: {thermal:.4f} eV")
print(f"depth / thermal energy: {depth/thermal:.2f}")
print(f"rough gap: {gap:.1f} eV; depth / gap: {depth/gap:.3f}")
print("all tests passed")
```

Printed output:

```
w, part up to tau = 10: 0.238443
w, tail beyond tau = 10: 0.014288
w = t*g0 at band edge: 0.252731
t*g1 at band edge: 0.086064
t*(g0+g1) at band edge: 0.338795
threshold, isolated impurity: 3.9568 t
threshold, adjacent pair, even state: 2.9516 t
threshold, adjacent pair, odd state: 6.0000 t
ratio pair/isolated threshold: 0.7460
thresholds from open boxes (isolated, even, odd): 3.9568, 2.9516, 5.9999 t
example hopping t: 1.00 eV
example lattice spacing a: 0.34 nm
example attraction U: 3.50 eV
isolated threshold in example: 3.957 eV
pair threshold in example: 2.952 eV
pair level depth below band: 0.1217 eV
pair level depth, box diagonalization: 0.1217 eV
g0 at that depth: 0.22392 1/eV
g1 at that depth: 0.06179 1/eV
weight on the two impurity sites: 0.3942
weight, box diagonalization: 0.3943
isolated impurity, lowest box level minus band bottom: 0.0257 eV
band-edge mass: 0.330 electron masses
cell volume a^3: 0.0393 nm^3
rough silicon masses: 0.92 and 0.19 electron masses
hoppings from these masses: 0.358 and 1.735 eV
attraction needed for the same depth:
  equal hoppings, isolated: 4.466 eV
  unequal hoppings, isolated: 5.068 eV
  unequal hoppings, pair on heavy axis: 4.434 eV
  unequal hoppings, pair on light axis: 3.684 eV
  six-valley stand-in, isolated: 2.65 eV
  six-valley stand-in, pair: 2.08 eV
rough relative permittivity: 12
hydrogenic energy if charged: 0.0311 eV
thermal energy at 300 K: 0.0259 eV
depth / thermal energy: 4.71
rough gap: 1.1 eV; depth / gap: 0.111
all tests passed
```
